# Mean-square displacement of a tagged atom in one-dimensional exclusion diffusion: a numerical check

```python
"""
Result under test: in one-dimensional symmetric exclusion at coverage c, a
tagged atom has <X^2> -> 2 (1-c)/c sqrt(D t/pi) in lattice units at long time,
averaged over equilibrium starts and over hops.
Symbols: rate = hop rate to each side, tau = rate*t, D = rate*spacing^2,
chi = c(1-c), Q = net number of atoms that crossed a chosen bond,
X = displacement of the tagged atom in sites, MSD = <X^2>.
Attractive case: an atom with an occupied site behind it hops at rate*stick,
with stick = exp(-bond energy/kT).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import expm_multiply
from scipy.special import ive

rng = np.random.default_rng(20)


def crossing_variance(c, tau):
    """Derived <Q^2> for an infinite line in equilibrium."""
    return 2 * c * (1 - c) * tau * (ive(0, 2 * tau) + ive(1, 2 * tau))


def msd_law(c, tau):
    """Derived long-time MSD in squared sites."""
    return 2 * (1 - c) / c * np.sqrt(tau / np.pi)


# ---- Full many-particle generator on a short chain -----------------------
sites, c_small, tau_small = 12, 0.3, 0.8
states = np.arange(2**sites)
occ = (states[:, None] >> np.arange(sites)) & 1
generator = csr_matrix((states.size, states.size))
for i in range(sites - 1):
    differ = occ[:, i] != occ[:, i + 1]
    target = np.where(differ, states ^ (3 << i), states)
    swap = csr_matrix((np.ones(states.size), (states, target)),
                      shape=generator.shape)
    generator = generator + swap - diags(np.ones(states.size))
generator = csr_matrix(generator)
filled = occ.sum(axis=1)
weight = c_small**filled * (1 - c_small)**(sites - filled)
half = sites // 2
right_number = occ[:, half:].sum(axis=1).astype(float)
start_fields = np.column_stack(
    [right_number, occ[:, half - 1], occ[:, half]]).astype(float)
later = expm_multiply(generator * tau_small, start_fields)
q2_generator = 2 * weight @ (right_number**2 - right_number * later[:, 0])
g_left, g_right = [weight @ (right_number * (start_fields[:, k] - later[:, k]))
                   for k in (1, 2)]
q2_formula = crossing_variance(c_small, tau_small)
g_formula = c_small * (1 - c_small) * (1 - ive(0, 2 * tau_small))
assert abs(q2_generator - q2_formula) < 1e-7
assert abs((g_right - g_left) - g_formula) < 1e-7


# ---- Event-by-event simulation, stored as gaps between atoms -------------
def simulate(gaps, times, stick=1.0):
    """Return displacements of all atoms at each time (units of 1/rate).

    Gap number i is the count of empty sites just to the right of atom i.
    """
    copies, atoms = gaps.shape
    g = gaps.astype(np.int64).ravel().copy()
    base = np.arange(copies) * atoms
    code = np.arange(2 * atoms)
    atom, to_right = code // 2, code % 2 == 1
    left_gap = (atom - 1) % atoms
    ahead = np.where(to_right, atom, left_gap)
    behind = np.where(to_right, left_gap, atom)
    first_step = np.where(atom == 0, np.where(to_right, 1, -1), 0)
    first = np.zeros(copies, dtype=np.int64)
    done, snapshots = 0, []
    for time in times:
        goal = round(2 * atoms * time)
        for _ in range(goal - done):
            pick = rng.integers(0, 2 * atoms, copies)
            ia, ib = base + ahead[pick], base + behind[pick]
            ga, gb = g[ia], g[ib]
            moves = ga > 0
            if stick < 1:
                moves &= (gb > 0) | (rng.random(copies) < stick)
            g[ia] = ga - moves
            g[ib] = gb + moves
            first += first_step[pick] * moves
        done = goal
        change = np.cumsum(g.reshape(copies, atoms) - gaps, axis=1)
        shift = np.zeros((copies, atoms), dtype=np.int64)
        shift[:, 1:] = change[:, :-1]
        snapshots.append(shift + first[:, None])
    return snapshots


def slope(early, late, t1, t2):
    """Growth of the MSD per square root of time; a constant offset drops."""
    return (np.mean(late**2.0) - np.mean(early**2.0)) / (t2**0.5 - t1**0.5)


copies, t_short, t1, t2 = 4000, 0.02, 25.0, 100.0
gaps_half = rng.geometric(0.5, (copies, 50)) - 1
short, early, late = simulate(gaps_half, (t_short, t1, t2))
msd_short = np.mean(short**2.0)
assert abs(msd_short / (2 * 0.5 * t_short) - 1) < 0.07
ratio_half = slope(early, late, t1, t2) / msd_law(0.5, 1.0)
# Sampling error of these slopes is at most about 2 to 3 percent.
assert abs(ratio_half - 1) < 0.10

gaps_dense = rng.geometric(0.75, (copies, 75)) - 1
early_d, late_d = simulate(gaps_dense, (t1, t2))
ratio_dense = slope(early_d, late_d, t1, t2) / msd_law(0.75, 1.0)
assert abs(ratio_dense - 1) < 0.10

early_r, late_r = simulate(np.ones((copies, 50), dtype=int), (t1, t2))
ratio_regular = slope(early_r, late_r, t1, t2) / msd_law(0.5, 1.0)
assert abs(ratio_regular * np.sqrt(2) - 1) < 0.10


def counting_check(gaps, shifts, c):
    """Compare crossings of the tag's bond with atoms passed at final time."""
    spacings = 1 + gaps
    length = spacings.sum(axis=1)[:, None]
    # Atom 0 starts at 0; each atom's own gap lies to its right.
    start = np.cumsum(spacings, axis=1) - spacings
    final = start + shifts
    tag = gaps.shape[1] // 2
    x0, x1 = start[:, [tag]], final[:, [tag]]
    crossed = ((final - x0 - 1) // length - (start - x0 - 1) // length).sum(1)
    passed = ((x1 - final) // length - (x0 - final) // length).sum(1)
    assert np.array_equal(crossed, passed)
    rest = crossed - c * (x1 - x0)[:, 0]
    return np.mean(rest**2) / np.mean(crossed**2.0)


rest_early = counting_check(gaps_half, early, 0.5)
rest_late = counting_check(gaps_half, late, 0.5)
assert rest_late < rest_early

# ---- Worked example: illustrative values, not typical of Pt(110) ---------
spacing_nm, barrier_eV, attempt, temp_K = 0.28, 0.80, 1e13, 350.0
cov, time_s = 0.5, 100.0
kT = const.k * temp_K / const.e
rate = attempt * np.exp(-barrier_eV / kT)
tau = rate * time_s
diff_cm2 = rate * (spacing_nm * 1e-7)**2
msd = msd_law(cov, tau)
rms_nm = spacing_nm * np.sqrt(msd)
free_nm = spacing_nm * np.sqrt(2 * tau)
cross_s = 1 / (np.pi * cov**2 * rate)
q2 = crossing_variance(cov, tau)
q2_limit = 2 * cov * (1 - cov) * np.sqrt(tau / np.pi)
assert abs(q2 / q2_limit - 1) < 1e-3

# Share of <Q^2> that comes from the random start, by explicit sum.
reach = int(12 * np.sqrt(2 * tau))
tail = np.cumsum(ive(np.arange(1, reach), 2 * tau)[::-1])[::-1]
start_share = 2 * cov * (1 - cov) * np.sum(tail**2) / q2
assert abs(start_share - (1 - 1 / np.sqrt(2))) < 2e-3

# Closed channel: exact one-walker transfer between its two halves.
channel_nm = 100.0
m = 2 * round(channel_nm / spacing_nm / 2)
diagonal = -2.0 * np.ones(m)
diagonal[[0, -1]] = -1.0
values, vectors = eigh_tridiagonal(diagonal, np.ones(m - 1))
left_part = vectors[:m // 2].sum(axis=0)
right_part = vectors[m // 2:].sum(axis=0)
transfer = np.sum(left_part * right_part * np.exp(values * tau))
channel_ratio = 2 * cov * (1 - cov) * transfer / q2
relax_s = 1 / (-np.sort(values)[-2] * rate)

# Nearest-neighbour attraction: gap weights 1/stick for zero, z^g otherwise.
bond_eV = 0.05
stick = np.exp(-bond_eV / kT)


def gap_norm(z):
    return 1 / (1 / stick + z / (1 - z))


z = brentq(lambda y: gap_norm(y) * y / (1 - y)**2 - (1 - cov) / cov,
           1e-9, 1 - 1e-6)
p_touch = gap_norm(z) / stick
gap_var = gap_norm(z) * z * (1 + z) / (1 - z)**3 - ((1 - cov) / cov)**2
chi_bond = cov**3 * gap_var
sigma_bond = cov * (1 - p_touch) * (1 - p_touch + stick * p_touch)
bond_ratio = np.sqrt(chi_bond * sigma_bond) / (cov * (1 - cov))
shape = (2500, 50)
gaps_bond = np.where(rng.random(shape) < p_touch, 0,
                     rng.geometric(1 - z, shape))
early_b, late_b = simulate(gaps_bond, (60.0, 240.0), stick)
bond_sim = slope(early_b, late_b, 60.0, 240.0) / msd_law(cov, 1.0)
# Slower relaxation leaves larger finite-time and sampling errors here.
assert abs(bond_sim / bond_ratio - 1) < 0.15

barrier_error = 0.02
barrier_factor = np.exp(barrier_error / (2 * kT))
ridge_eV = 1.2
escapes = attempt * np.exp(-ridge_eV / kT) * time_s
escape_share = 2 * cov * np.sqrt(4 * tau) * escapes / q2

print("TESTS (time in units of 1/hop rate)")
print(f"12-site chain: coverage {c_small}, time {tau_small}")
print(f"<Q^2>, full generator: {q2_generator:.9f}")
print(f"<Q^2>, derived formula: {q2_formula:.9f}")
print(f"G_1-G_0, full generator: {g_right - g_left:.9f}")
print(f"G_1-G_0, derived formula: {g_formula:.9f}")
print(f"Simulated copies: {copies}; times {t_short}, {t1:.0f}, {t2:.0f}")
print(f"MSD at shortest time, c=0.5: {msd_short:.5f} sites^2")
print(f"Short-time law there: {2 * 0.5 * t_short:.5f} sites^2")
print(f"MSD at time 25, c=0.5: {np.mean(early**2.0):.3f} sites^2")
print(f"MSD at time 100, c=0.5: {np.mean(late**2.0):.3f} sites^2")
print(f"Long-time law at 100, c=0.5: {msd_law(0.5, t2):.3f} sites^2")
print(f"Slope, simulation/law, c=0.5: {ratio_half:.3f}")
print(f"Slope, simulation/law, c=0.75: {ratio_dense:.3f}")
print(f"Slope, regular start/law, c=0.5: {ratio_regular:.3f}")
print(f"Expected for regular start: {1 / np.sqrt(2):.3f}")
print(f"<(Q-cX)^2>/<Q^2> at time 25: {rest_early:.3f}")
print(f"<(Q-cX)^2>/<Q^2> at time 100: {rest_late:.3f}")
print("EXAMPLE (illustrative values, not typical of Pt(110) channels)")
print(f"Site spacing: {spacing_nm} nm")
print(f"Hop barrier: {barrier_eV:.2f} eV")
print(f"Attempt rate: {attempt:.1e} 1/s")
print(f"Temperature: {temp_K:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Coverage: {cov}")
print(f"Observation time: {time_s:.0f} s")
print(f"Hop rate to each side: {rate:.2f} 1/s")
print(f"Diffusion coefficient D: {diff_cm2:.3e} cm^2/s")
print(f"Hop rate times time: {tau:.1f}")
print(f"Crossover time: {cross_s:.4f} s")
print(f"<Q^2>, exact in time: {q2:.4f}")
print(f"<Q^2>, long-time limit: {q2_limit:.4f}")
print(f"Tagged-atom MSD: {msd:.2f} sites^2")
print(f"Tagged-atom MSD: {msd * spacing_nm**2:.3f} nm^2")
print(f"Tagged-atom rms displacement: {rms_nm:.3f} nm")
print(f"Lone-atom rms displacement: {free_nm:.2f} nm")
print(f"Share of <Q^2> from random start: {start_share:.4f}")
print(f"Its long-time limit: {1 - 1 / np.sqrt(2):.4f}")
print("NEGLECTED EFFECTS")
print(f"Trial attraction: {bond_eV} eV; rate factor {stick:.4f}")
print(f"Number variance per site, with attraction: {chi_bond:.4f}")
print(f"One-way hops per bond / hop rate: {sigma_bond:.4f}")
print(f"MSD factor from attraction, formula: {bond_ratio:.3f}")
print(f"MSD factor from attraction, simulation: {bond_sim:.3f}")
print(f"MSD factor for barrier lower by {barrier_error} eV: "
      f"{barrier_factor:.3f}")
print(f"Closed channel: {channel_nm:.0f} nm, {m} sites")
print(f"<Q^2> at its centre, closed/infinite: {channel_ratio:.6f}")
print(f"Slowest relaxation time of channel: {relax_s:.0f} s")
print(f"Trial ridge barrier: {ridge_eV} eV")
print(f"Ridge escapes per atom in observation time: {escapes:.2e}")
print(f"Escape share of <Q^2>, about tenfold too high: {escape_share:.3f}")
print("all tests passed")
```

Output:

```
TESTS (time in units of 1/hop rate)
12-site chain: coverage 0.3, time 0.8
<Q^2>, full generator: 0.192304388
<Q^2>, derived formula: 0.192304388
G_1-G_0, full generator: 0.135803850
G_1-G_0, derived formula: 0.135803850
Simulated copies: 4000; times 0.02, 25, 100
MSD at shortest time, c=0.5: 0.01949 sites^2
Short-time law there: 0.02000 sites^2
MSD at time 25, c=0.5: 5.422 sites^2
MSD at time 100, c=0.5: 10.956 sites^2
Long-time law at 100, c=0.5: 11.284 sites^2
Slope, simulation/law, c=0.5: 0.981
Slope, simulation/law, c=0.75: 0.997
Slope, regular start/law, c=0.5: 0.718
Expected for regular start: 0.707
<(Q-cX)^2>/<Q^2> at time 25: 0.341
<(Q-cX)^2>/<Q^2> at time 100: 0.227
EXAMPLE (illustrative values, not typical of Pt(110) channels)
Site spacing: 0.28 nm
Hop barrier: 0.80 eV
Attempt rate: 1.0e+13 1/s
Temperature: 350 K
Thermal energy kT: 0.03016 eV
Coverage: 0.5
Observation time: 100 s
Hop rate to each side: 30.23 1/s
Diffusion coefficient D: 2.370e-14 cm^2/s
Hop rate times time: 3023.5
Crossover time: 0.0421 s
<Q^2>, exact in time: 15.5110
<Q^2>, long-time limit: 15.5113
Tagged-atom MSD: 62.05 sites^2
Tagged-atom MSD: 4.864 nm^2
Tagged-atom rms displacement: 2.206 nm
Lone-atom rms displacement: 21.77 nm
Share of <Q^2> from random start: 0.2929
Its long-time limit: 0.2929
NEGLECTED EFFECTS
Trial attraction: 0.05 eV; rate factor 0.1906
Number variance per site, with attraction: 0.5727
One-way hops per bond / hop rate: 0.0663
MSD factor from attraction, formula: 0.780
MSD factor from attraction, simulation: 0.781
MSD factor for barrier lower by 0.02 eV: 1.393
Closed channel: 100 nm, 358 sites
<Q^2> at its centre, closed/infinite: 0.999998
Slowest relaxation time of channel: 429 s
Trial ridge barrier: 1.2 eV
Ridge escapes per atom in observation time: 5.26e-03
Escape share of <Q^2>, about tenfold too high: 0.037
all tests passed
```
